**Interface conductance and its equivalent layer: steady and transient tests**

The program tests the relation h = k/d between an interface of conductance h and a layer of thickness d and conductivity k, here 1e8 W/(m² K), 3 nm and 0.3 W/(m K). C is the heat capacity per volume of the layer and the dielectric, D = k/C, and r is the ratio of the layer's heat capacity to that of the copper film. A finite-volume heat network, solved by diagonalization, supplies the values against which the derived formulas are compared. The program asserts the steady resistance, the flux series at both faces of the layer, the 1% settling time, and the rule that one third of the layer's heat capacity adds to that of a film cooling to an ideal sink. For a heated film on 200 nm of dielectric, it asserts that 3 nm more dielectric has almost none of the interface's effect at 1 and 10 ns and nearly all of it at 10 µs. It also asserts that the interface's effect is recovered within 1% at all five times when the heat capacity of the added layer is reduced a thousandfold, and that the film temperatures with the interface and with the ordinary layer differ by less than the fraction r. The output shows a settling time of 24.16 ps, cooling times of 1.725 ns (interface) and 1.740 ns (layer), and a steady heating of 13.53 K, of which the interface contributes 0.20 K. The closing estimates of neglected effects are orders of magnitude; of these, only the half-space heating formula behind the silicon transient estimate is tested.

## Check in Python

```python
# Result under test: an interface of conductance h = 1e8 W/(m^2 K) has the same
# steady thermal resistance as a layer of thickness d = 3 nm and conductivity
# k = 0.3 W/(m K) in perfect contact: h = k/d.  The program also tests when the
# replacement holds in transients, where the layer stores heat and the interface
# does not.
# Symbols: C = heat capacity per volume of the layer and dielectric, D = k/C,
# L, Cm = thickness and heat capacity per volume of the copper film,
# H = dielectric thickness, r = C d/(Cm L), tau1 = d^2/(pi^2 D).
# Method: finite-volume heat network, diagonalized, against derived formulas.
import numpy as np
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.constants import k as k_boltzmann, e as e_charge

h = 1e8               # W/(m^2 K)
d, k = 3e-9, 0.3      # m, W/(m K)
C = 1.5e6             # J/(m^3 K), rough low-k dielectric
L, Cm = 50e-9, 3.45e6  # m, J/(m^3 K), copper
H = 200e-9            # m
rho, j = 4e-8, 1e11   # ohm m (rough thin copper), A/m^2
width = 2e-6          # m, line width
k_si, C_si = 150.0, 1.65e6   # rough silicon values
T_use = 300.0         # K
D = k / C
tau1 = d**2 / (np.pi**2 * D)
film_cap = Cm * L
r = C * d / film_cap


def modes(cap, links, top=0.0):
    """Decay rates and modes; links[i] joins cell i to i+1, the last to the sink."""
    diag = links.copy()
    diag[1:] += links[:-1]
    diag[0] += top
    root = np.sqrt(cap)
    rates, vec = eigh_tridiagonal(diag / cap, -links[:-1] / (root[:-1] * root[1:]))
    return rates, vec / root[:, None]


def response(system, power, time):
    """Temperatures after constant power into the first cell since time zero."""
    rates, vec = system
    return vec @ (-np.expm1(-rates * time) / rates * vec[0] * power)


def film_stack(film, contact, heat_caps, cell):
    """Isothermal film, contact resistance, then cells of conductivity k on a sink."""
    half = cell / (2 * k)
    n = len(heat_caps)
    resist = np.concatenate(([contact + half], np.full(n - 1, 2 * half), [half]))
    return modes(np.concatenate(([film], heat_caps * cell)), 1 / resist)


# Steady resistance of the resolved layer against the interface
n = 200
film_layer = film_stack(film_cap, 0.0, np.full(n, C), d / n)
steady_resistance = response(film_layer, 1.0, 1e-6)[0]
assert abs(steady_resistance * h - 1) < 1e-5

# Settling of the layer between two faces of fixed temperature
half = d / n / (2 * k)
links = np.full(n, 1 / (2 * half))
links[-1] = 1 / half
two_faces = modes(np.full(n, C * d / n), links, top=1 / half)


def face_fluxes(time):
    temp = response(two_faces, 1 / half, time)
    return (1 - temp[0]) / half / h, temp[-1] / half / h


order = np.arange(1, 60)
for time in (0.5 * tau1, tau1, 3 * tau1):
    decay = np.exp(-order**2 * time / tau1)
    hot, cold = face_fluxes(time)
    assert abs(hot - (1 + 2 * decay.sum())) < 2e-3
    assert abs(cold - (1 + 2 * ((-1.0)**order * decay).sum())) < 2e-3
settle_formula = tau1 * np.log(200)
# The root is sought in units of tau1, so that the solver's tolerance is negligible
settle_network = tau1 * brentq(lambda x: face_fluxes(x * tau1)[1] - 0.99, 1.0, 20.0)
assert abs(settle_network / settle_formula - 1) < 2e-3
assert abs(face_fluxes(settle_formula)[0] - 1.01) < 2e-4

# Film cooling to an ideal sink: one third of the layer's heat capacity is added
tau_interface = film_cap / h
tau_third = (film_cap + C * d / 3) / h
tau_network = 1 / film_layer[0][0]
for film in (film_cap, film_cap / 5):
    ratio = C * d / film
    slow = 1 / film_stack(film, 0.0, np.full(n, C), d / n)[0][0]
    assert abs(slow * h / (film + C * d / 3) - 1) < ratio**2 / 10
assert tau_network / tau_interface - 1 > 0.2 * r

# Heated film on the thick dielectric, four models
cell = 0.25e-9
n_H, n_d = round(H / cell), round(d / cell)
thick = np.full(n_H, C)
models = [
    film_stack(film_cap, 0.0, thick, cell),
    film_stack(film_cap, 1 / h, thick, cell),
    film_stack(film_cap, 0.0, np.full(n_H + n_d, C), cell),
    film_stack(film_cap, 0.0, np.concatenate((np.full(n_d, C / 1000), thick)), cell)]
flux = rho * j**2 * L
times = np.array([1e-9, 1e-8, 1e-7, 1e-6, 1e-5])
rise = np.array([[response(m, flux, t)[0] for m in models] for t in times])
bare, interface, layer, light = rise.T
share = (layer - bare) / (interface - bare)
share_light = (light - bare) / (interface - bare)
assert np.all(np.abs(layer / interface - 1) < r)
assert np.all(np.abs(share[:2]) < 0.01)       # extra dielectric not noticed early
assert abs(share[-1] - 1) < 1e-3              # full equivalence when steady
assert np.all(np.abs(share_light - 1) < 0.01)  # heat capacity is the cause
assert abs(interface[-1] / (flux * (H / k + 1 / h)) - 1) < 1e-5

# Half-space surface heating formula, tested on the dielectric at an early time
links = np.full(n_H, k / cell)
links[-1] = 2 * k / cell
slab = modes(np.full(n_H, C * cell), links)
t_early = 1e-8
surface = response(slab, 1.0, t_early)[0] + cell / (2 * k)
assert abs(surface / (2 * np.sqrt(t_early / (np.pi * k * C))) - 1) < 1e-3

# Sizes of neglected effects
k_cu = np.pi**2 / 3 * (k_boltzmann / e_charge)**2 * T_use / rho
si_transient = 2 * np.sqrt(tau_interface / (np.pi * k_si * C_si))
temp_coefficient, sound_speed = 0.003, 3000.0   # 1/K, m/s, rough
free_path = 3 * D / sound_speed

print(f"Layer: d = {d*1e9:.1f} nm, k = {k:.2f} W/(m K), C = {C:.2e} J/(m^3 K)")
print(f"k/d = {k/d:.3e} W/(m^2 K); given h = {h:.3e} W/(m^2 K)")
print(f"Resistance 1/h = {1/h:.3e} m^2 K/W")
print(f"Resistance of layer from network = {steady_resistance:.5e} m^2 K/W")
print(f"Equivalent thickness k/h for k = 1.4 W/(m K): {1.4/h*1e9:.1f} nm")
print(f"Layer diffusivity D = {D:.2e} m^2/s")
print(f"Layer time d^2/D = {d**2/D*1e12:.1f} ps, tau1 = {tau1*1e12:.2f} ps")
print(f"1% settling time: formula {settle_formula*1e12:.2f} ps, "
      f"network {settle_network*1e12:.2f} ps")
print(f"Copper film: L = {L*1e9:.0f} nm, Cm = {Cm:.2e} J/(m^3 K)")
print(f"Heat capacity per area: film {film_cap:.4f}, layer {C*d:.4f} J/(m^2 K)")
print(f"Ratio r = {r:.4f}")
print(f"Cooling time on ideal sink, interface: {tau_interface*1e9:.4f} ns")
print(f"Cooling time, layer, one-third rule: {tau_third*1e9:.4f} ns")
print(f"Cooling time, layer, network: {tau_network*1e9:.4f} ns")
print(f"Line: resistivity {rho*1e8:.1f} uohm cm, current density {j/1e10:.0f} MA/cm2")
print(f"Joule flux = {flux:.3e} W/m^2")
print(f"Dielectric: H = {H*1e9:.0f} nm, H^2/D = {H**2/D*1e9:.0f} ns")
print(f"Steady drop: interface {flux/h:.3f} K, dielectric {flux*H/k:.3f} K")
print(f"Interface / dielectric resistance = {k/(h*H)*100:.2f} %")
print("Film heating in K: none = no interface, int = interface,")
print("  layer = 3 nm more dielectric, light = same with C/1000 in the 3 nm")
print("  share = (layer - none)/(int - none), likewise share_light")
for i, t in enumerate(times):
    print(f"t = {t*1e9:7.0f} ns: none {bare[i]:.5f}, int {interface[i]:.5f}, "
          f"layer {layer[i]:.5f}, light {light[i]:.5f}")
    print(f"   share {share[i]:.4f}, share_light {share_light[i]:.4f}")
print(f"Largest |layer/int - 1| at these times = "
      f"{np.max(np.abs(layer/interface-1))*100:.2f} %")
print("Neglected effects (estimates):")
print(f"Copper conductivity from Wiedemann-Franz at {T_use:.0f} K: {k_cu:.0f} W/(m K)")
print(f"Copper L/k over interface resistance: {L/k_cu*h*100:.1f} %")
print(f"Line width {width*1e6:.0f} um; edge spreading, order 2H/width: "
      f"{2*H/width*100:.0f} %")
print(f"Silicon k = {k_si:.0f} W/(m K), C = {C_si:.2e} J/(m^3 K)")
print(f"Silicon steady, order width/k_si over 1/h: {width/k_si*h:.2f}")
print(f"Silicon in place of ideal sink, after one cooling time, over 1/h: "
      f"{si_transient*h:.2f}")
print(f"Resistivity rise at steady heating ({temp_coefficient} per K): "
      f"{temp_coefficient*interface[-1]*100:.1f} %")
print(f"Phonon mean free path 3D/v, v = {sound_speed:.0f} m/s: {free_path*1e9:.2f} nm")
print(f"Real 3 nm layer with two contacts of 1e8 each: total conductance "
      f"{1/(d/k+2/h):.2e} W/(m^2 K)")
print("OK")
```

Running it gives:

```
Layer: d = 3.0 nm, k = 0.30 W/(m K), C = 1.50e+06 J/(m^3 K)
k/d = 1.000e+08 W/(m^2 K); given h = 1.000e+08 W/(m^2 K)
Resistance 1/h = 1.000e-08 m^2 K/W
Resistance of layer from network = 1.00000e-08 m^2 K/W
Equivalent thickness k/h for k = 1.4 W/(m K): 14.0 nm
Layer diffusivity D = 2.00e-07 m^2/s
Layer time d^2/D = 45.0 ps, tau1 = 4.56 ps
1% settling time: formula 24.16 ps, network 24.16 ps
Copper film: L = 50 nm, Cm = 3.45e+06 J/(m^3 K)
Heat capacity per area: film 0.1725, layer 0.0045 J/(m^2 K)
Ratio r = 0.0261
Cooling time on ideal sink, interface: 1.7250 ns
Cooling time, layer, one-third rule: 1.7400 ns
Cooling time, layer, network: 1.7400 ns
Line: resistivity 4.0 uohm cm, current density 10 MA/cm2
Joule flux = 2.000e+07 W/m^2
Dielectric: H = 200 nm, H^2/D = 200 ns
Steady drop: interface 0.200 K, dielectric 13.333 K
Interface / dielectric resistance = 1.50 %
Film heating in K: none = no interface, int = interface,
  layer = 3 nm more dielectric, light = same with C/1000 in the 3 nm
  share = (layer - none)/(int - none), likewise share_light
t =       1 ns: none 0.10603, int 0.10811, layer 0.10603, light 0.10810
   share -0.0000, share_light 0.9990
t =      10 ns: none 0.89107, int 0.90796, layer 0.89107, light 0.90794
   share 0.0000, share_light 0.9990
t =     100 ns: none 5.76188, int 5.83797, layer 5.76733, light 5.83789
   share 0.0716, share_light 0.9991
t =    1000 ns: none 13.27188, int 13.46920, layer 13.46369, light 13.46920
   share 0.9721, share_light 1.0000
t =   10000 ns: none 13.33333, int 13.53333, layer 13.53333, light 13.53333
   share 1.0000, share_light 1.0000
Largest |layer/int - 1| at these times = 1.92 %
Neglected effects (estimates):
Copper conductivity from Wiedemann-Franz at 300 K: 183 W/(m K)
Copper L/k over interface resistance: 2.7 %
Line width 2 um; edge spreading, order 2H/width: 20 %
Silicon k = 150 W/(m K), C = 1.65e+06 J/(m^3 K)
Silicon steady, order width/k_si over 1/h: 1.33
Silicon in place of ideal sink, after one cooling time, over 1/h: 0.30
Resistivity rise at steady heating (0.003 per K): 4.1 %
Phonon mean free path 3D/v, v = 3000 m/s: 0.20 nm
Real 3 nm layer with two contacts of 1e8 each: total conductance 3.33e+07 W/(m^2 K)
OK
```
